# The Sheath Voltage at a Floating Wall in a Plasma: a program that tests the result

```python
"""Floating-wall sheath voltage: V = (Te/2e) ln(M/(2 pi m)).

M, m: ion and electron masses; Te: electron temperature as an energy.
V is the potential drop from the sheath edge, where ions have the Bohm
speed sqrt(Te/M), to a wall that receives equal electron and ion fluxes.
Dimensionless energies are in Te, speeds in sqrt(Te/M), and lengths in
the Debye length; eta is the potential drop in units of Te/e.
The formula is tested by energy integrals with root search, and by a plane
discharge model that includes ionization, ion inertia and space charge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, gamma, i0


def formula_drop(mass_ratio):
    return 0.5 * np.log(mass_ratio / (2 * np.pi))


def maxwell(energy):
    return np.exp(-energy)


# Druyvesteyn distribution with the same mean energy, 3/2 Te
druy_width = 1.5 * gamma(0.75) / gamma(1.25)


def druyvesteyn(energy):
    return np.exp(-(energy / druy_width) ** 2)


def balanced_drop(distribution, mass_ratio, emission=0.0, ripple=0.0):
    """Mean drop at zero net current, from integrals over electron energy."""
    density = quad(lambda s: 2 * s**2 * distribution(s**2), 0, 8)[0]
    inverse = quad(lambda s: 2 * distribution(s**2), 0, 8)[0]
    ion_speed = np.sqrt(2 * density / inverse)
    phases = 2 * np.pi * (np.arange(16) + 0.5) / 16 if ripple else [0.0]

    def collected(drop):
        return quad(lambda e: (e - drop) * distribution(e),
                    drop, drop + 30, epsabs=0, limit=100)[0]

    def net_flux(drop):
        mean = np.mean([collected(drop + ripple * np.cos(p)) for p in phases])
        electron = np.sqrt(mass_ratio / 8) * mean / density
        return (1 - emission) * electron - ion_speed

    return brentq(net_flux, ripple + 0.01, 9.0, xtol=1e-10)


def discharge(ionization, mean_free_path, mass_ratio):
    """Integrate a plane plasma from its centre to the floating wall.

    State: ion flux, ion speed, potential drop, electric field.
    Ions are born at rest; collisions give a drag speed^2/mean_free_path.
    """
    centre_density = 1.0
    for _ in range(50):
        centre_density = 1 + 2 * (ionization / centre_density) ** 2
    slope = ionization / centre_density
    x0 = 0.5
    start = [ionization * x0, slope * x0, (slope * x0) ** 2,
             2 * slope**2 * x0 + (slope * x0) ** 2 / mean_free_path]

    def derivative(x, state):
        flux, speed, drop, field = state
        electrons = np.exp(-drop)
        source = ionization * electrons
        acceleration = (field / speed - source * speed / flux
                        - speed / mean_free_path)
        return [source, acceleration, field, flux / speed - electrons]

    def bohm_point(x, state):
        return state[1] - 1

    def wall(x, state):
        free_flux = np.sqrt(mass_ratio / (2 * np.pi))
        return free_flux * np.exp(-state[2]) - state[0]

    wall.terminal = True
    result = solve_ivp(derivative, (x0, 5 / ionization), start,
                       method="Radau", rtol=1e-7, atol=1e-10,
                       events=(bohm_point, wall))
    assert result.success and len(result.t_events[0]) > 0
    assert len(result.t_events[1]) == 1
    return (result.t_events[0][0], result.y_events[0][0],
            result.t_events[1][0], result.y_events[1][0])


# Example inputs: rough values for an argon-like deposition plasma
ion_mass_u = 40.0
te = 3.0                     # eV
centre_density_cm3 = 1e11
pressure_mtorr = 10.0
gas_temperature = 300.0      # K
ion_temperature = 0.05       # eV
cross_section_cm2 = 1e-14    # ion-neutral momentum transfer
ionization_rate = 4e4        # 1/s per electron
secondary_yield = 0.2        # effective electron-induced yield
rf_amplitude = 5.0           # V across the sheath

ion_mass = ion_mass_u * const.atomic_mass
ratio = ion_mass / const.m_e
drop = formula_drop(ratio)
voltage = te * drop

# Zero-current root against the closed formula, for different ion masses
for mass_u in (1.0, 40.0, 80.0):
    mu = mass_u * const.atomic_mass / const.m_e
    assert abs(balanced_drop(maxwell, mu) - formula_drop(mu)) < 1e-6


# Integrated space charge must be positive throughout a monotonic sheath
def integrated_charge(entry_speed, eta):
    return quad(lambda y: 1 / np.sqrt(1 + 2 * y / entry_speed**2)
                - np.exp(-y), 0, eta, epsabs=1e-13)[0]


assert integrated_charge(0.9, 0.05) < 0
for entry in (1.0, 1.1):
    assert all(integrated_charge(entry, y) > 0
               for y in np.linspace(0.05, 5, 30))
for y in (0.2, 1.0, 4.0):
    closed = np.sqrt(1 + 2 * y) + np.exp(-y) - 2
    assert abs(integrated_charge(1.0, y) - closed) < 1e-9

# Full discharge: the Bohm speed is not imposed as a boundary condition
rates = (0.02, 0.004, 0.0008)
differences = []
edge_densities = []
for rate in rates:
    _, edge, _, end = discharge(rate, np.inf, ratio)
    differences.append(drop - (end[2] - edge[2]))
    edge_densities.append(np.exp(-edge[2]))
    momentum = end[0] * end[1] + np.exp(-end[2]) - end[3] ** 2 / 2
    assert abs(momentum - 1) < 1e-3
assert differences[0] > 0 and differences[2] > 0
assert differences[1] < 0.6 * differences[0]
assert differences[2] < 0.6 * differences[1]
assert differences[2] < 0.06
assert abs(edge_densities[2] - 0.5) < 0.03

# Example discharge with ion-neutral collisions
bohm_speed = np.sqrt(te * const.e / ion_mass)
n0 = centre_density_cm3 * 1e6
debye = np.sqrt(const.epsilon_0 * te / (const.e * n0))
pressure_pa = pressure_mtorr * 1e-3 * const.torr
gas_density = pressure_pa / (const.k * gas_temperature)
free_path = 1 / (gas_density * cross_section_cm2 * 1e-4)
x_edge, edge, x_wall, end = discharge(
    ionization_rate * debye / bohm_speed, free_path / debye, ratio)
edge_density = n0 * np.exp(-edge[2])
thickness = (x_wall - x_edge) * debye
collision_shift = te * (end[2] - edge[2] - drop)
assert abs(collision_shift) < 0.15 * voltage
simple_flux = edge_density * bohm_speed
model_flux = end[0] * n0 * bohm_speed
wall_field = end[3] * te / debye

# Missing return flow of electrons absorbed by the wall
remaining = quad(lambda w: np.exp(-w**2 / 2) / np.sqrt(2 * np.pi),
                 -np.sqrt(2 * drop), 12)[0]
assert abs(remaining - (1 + erf(np.sqrt(drop))) / 2) < 1e-8
lost_drop = brentq(lambda y: np.sqrt(ratio / (2 * np.pi)) * np.exp(-y)
                   - (1 + erf(np.sqrt(y))) / 2, 0.1, 9)
lost_shift = te * (lost_drop - drop)

# Warm ions: flat velocity distribution of half-width a, a^2 = 3 Ti/Te
half_width = np.sqrt(3 * ion_temperature / te)
warm_speed = np.sqrt(1 + 3 * ion_temperature / te)


def warm_density(eta):
    fast = np.sqrt((warm_speed + half_width) ** 2 + 2 * eta)
    slow = np.sqrt((warm_speed - half_width) ** 2 + 2 * eta)
    return (fast - slow) / (2 * half_width)


step = 1e-4
warm_slope = (warm_density(step) - warm_density(-step)) / (2 * step)
assert abs(warm_slope + 1) < 1e-5
warm_shift = -te * np.log(warm_speed)

# Secondary emission, ripple and a depleted electron tail
emission_drop = balanced_drop(maxwell, ratio, emission=secondary_yield)
emission_shift = te * (emission_drop - drop)
assert abs(emission_shift - te * np.log(1 - secondary_yield)) < 1e-5
ripple_drop = balanced_drop(maxwell, ratio, ripple=rf_amplitude / te)
ripple_shift = te * (ripple_drop - drop)
assert abs(ripple_shift - te * np.log(i0(rf_amplitude / te))) < 1e-5
assert te * ripple_drop > rf_amplitude
druy_drop = balanced_drop(druyvesteyn, ratio)
druy_shift = te * (druy_drop - drop)
assert druy_shift < 0

print("INPUTS (round model values)")
print(f"ion mass: {ion_mass_u:.1f} u")
print(f"electron temperature: {te:.2f} eV")
print(f"central electron density: {centre_density_cm3:.2e} cm^-3")
print(f"gas pressure: {pressure_mtorr:.1f} mTorr")
print(f"gas temperature: {gas_temperature:.0f} K")
print(f"ion temperature: {ion_temperature:.3f} eV")
print(f"ion-neutral cross section: {cross_section_cm2:.1e} cm^2")
print(f"ionization frequency: {ionization_rate:.1e} s^-1")
print(f"effective secondary yield: {secondary_yield:.2f}")
print(f"sheath ripple amplitude: {rf_amplitude:.1f} V")
print("FLOATING SHEATH")
print(f"ion/electron mass ratio: {ratio:.1f}")
print(f"free electron/Bohm flux ratio: {np.exp(drop):.2f}")
print(f"dimensionless drop eV/Te: {drop:.4f}")
print(f"sheath voltage, formula: {voltage:.3f} V")
print(f"sheath voltage, root: {te * balanced_drop(maxwell, ratio):.3f} V")
print(f"ion entry energy: {te / 2:.3f} eV")
print(f"collisionless impact energy: {voltage + te / 2:.3f} eV")
print(f"Bohm speed: {bohm_speed / 1000:.3f} km/s")
print("COLLISIONLESS DISCHARGE TEST")
for rate, difference, density in zip(rates, differences, edge_densities):
    print(f"ionization {rate:.4f}: formula-model {difference:.4f} Te/e,"
          f" edge/centre density {density:.4f}")
print("EXAMPLE DISCHARGE WITH COLLISIONS")
print(f"half-width of plasma: {x_wall * debye * 100:.2f} cm")
print(f"central Debye length: {debye * 1000:.4f} mm")
print(f"ion mean free path: {free_path * 1000:.3f} mm")
print(f"sheath thickness: {thickness * 1000:.3f} mm")
print(f"thickness/mean free path: {thickness / free_path:.3f}")
print(f"sheath-edge electron density: {edge_density / 1e6:.3e} cm^-3")
print(f"ion flux, edge density x Bohm: {simple_flux / 1e4:.3e} cm^-2 s^-1")
print(f"ion flux at wall, model: {model_flux / 1e4:.3e} cm^-2 s^-1")
print(f"electric field at wall: {wall_field / 1e8:.3e} MV/cm")
print("SEPARATE SHIFTS OF THE SHEATH VOLTAGE")
print(f"collisions, ionization, finite sheath: {collision_shift:+.3f} V")
print(f"electrons lost to wall, fixed Bohm speed: {lost_shift * 1000:+.2f} mV")
print(f"ion temperature: {warm_shift:+.3f} V")
print(f"secondary emission: {emission_shift:+.3f} V")
print(f"radio-frequency ripple: {ripple_shift:+.3f} V")
print(f"Druyvesteyn electrons, same mean energy at edge: {druy_shift:+.3f} V")
print(f"sheath voltage with Druyvesteyn electrons: {te * druy_drop:.3f} V")
print("done: every assertion held")
```

Printed output:

```
INPUTS (round model values)
ion mass: 40.0 u
electron temperature: 3.00 eV
central electron density: 1.00e+11 cm^-3
gas pressure: 10.0 mTorr
gas temperature: 300 K
ion temperature: 0.050 eV
ion-neutral cross section: 1.0e-14 cm^2
ionization frequency: 4.0e+04 s^-1
effective secondary yield: 0.20
sheath ripple amplitude: 5.0 V
FLOATING SHEATH
ion/electron mass ratio: 72915.5
free electron/Bohm flux ratio: 107.73
dimensionless drop eV/Te: 4.6796
sheath voltage, formula: 14.039 V
sheath voltage, root: 14.039 V
ion entry energy: 1.500 eV
collisionless impact energy: 15.539 eV
Bohm speed: 2.690 km/s
COLLISIONLESS DISCHARGE TEST
ionization 0.0200: formula-model 0.1322 Te/e, edge/centre density 0.4857
ionization 0.0040: formula-model 0.0423 Te/e, edge/centre density 0.4955
ionization 0.0008: formula-model 0.0128 Te/e, edge/centre density 0.4987
EXAMPLE DISCHARGE WITH COLLISIONS
half-width of plasma: 2.43 cm
central Debye length: 0.0407 mm
ion mean free path: 3.107 mm
sheath thickness: 0.517 mm
thickness/mean free path: 0.166
sheath-edge electron density: 2.916e+10 cm^-3
ion flux, edge density x Bohm: 7.845e+15 cm^-2 s^-1
ion flux at wall, model: 8.198e+15 cm^-2 s^-1
electric field at wall: 6.740e-04 MV/cm
SEPARATE SHIFTS OF THE SHEATH VOLTAGE
collisions, ionization, finite sheath: -0.132 V
electrons lost to wall, fixed Bohm speed: +3.33 mV
ion temperature: -0.073 V
secondary emission: -0.669 V
radio-frequency ripple: +1.804 V
Druyvesteyn electrons, same mean energy at edge: -4.351 V
sheath voltage with Druyvesteyn electrons: 9.688 V
done: every assertion held
```
